# Detecting ghost states of a separable pseudopotential in a spherical Bessel basis

## The decision

A norm-conserving pseudopotential has been generated, a local part has been chosen, and the rest has been put into the separable form of Kleinman and Bylander. Before it is used for a molecule or a solid one must decide whether to accept it or to change the local part or the core radius. The decision hangs on whether the separable atom has a ghost, a level in some angular-momentum channel with no counterpart in the all-electron (AE) valence spectrum. A ghost below the valence level is filled first and takes $2(2l+1)$ electrons into a state that does not exist in the atom. A ghost a little above it spoils empty states and scattering.

The test is to put the pseudo-atom in a hard sphere, diagonalize each channel in spherical Bessel functions, and compare with the AE levels of the same sphere. What the test proves has limits. A level found below the reference energy is real at any basis size, but the absence of one means something only after convergence. Below the reference energy there is an exact count of ghosts. Above it, identification is an operational rule. Localization supports an identification and does not prove it.

## Setting and conventions

One channel $l$ is treated at a time, without spin or relativity. The radial function $u(r)$ is $r$ times the radial factor of the orbital. It is real, obeys $u(0)=u(R)=0$ and is normalized by $\int_0^R u^2\,dr=1$, with $\langle f|g\rangle=\int_0^R fg\,dr$. The kinetic and centrifugal operator is

$$T_l=-\frac{\hbar^2}{2m}\frac{d^2}{dr^2}+\frac{\hbar^2 l(l+1)}{2mr^2}.$$

The AE potential $V_{AE}(r)$ is local and fixed, and $\varepsilon$ is its valence level in the sphere. The semilocal potential $V_l$ equals $V_{AE}$ for $r\ge r_c$ and has a nodeless eigenfunction $\varphi>0$ with $(T_l+V_l)\varphi=\varepsilon\varphi$. With a bounded local potential $V_{loc}$ that also equals $V_{AE}$ for $r\ge r_c$, define

$$\delta V=V_l-V_{loc},\qquad \chi=\delta V\,\varphi,\qquad W=\langle\varphi|\delta V|\varphi\rangle\neq0,$$

$$H_{SL}=T_l+V_l,\qquad H_{loc}=T_l+V_{loc},\qquad H_{KB}=H_{loc}+\frac{|\chi\rangle\langle\chi|}{W}.$$

Both $\delta V$ and $\chi$ vanish for $r\ge r_c$. With $\hat\chi=\chi/\langle\chi|\chi\rangle^{1/2}$ the projector term is $E_{KB}|\hat\chi\rangle\langle\hat\chi|$, where $E_{KB}=\langle\chi|\chi\rangle/W$ has the sign of $W$. The levels of $H_{loc}$ are $E_0<E_1<\dots$ with eigenfunctions $|n\rangle$. They are simple, because the second-order equation has only one solution regular at the origin. The levels of $H_{KB}$ are $\lambda_0\le\lambda_1\le\dots$.

In a self-consistent generator all potentials here are the screened ones of the reference configuration. Unscreening subtracts the same local function from $V_l$ and $V_{loc}$, so $\delta V$, $\chi$ and $W$ do not change, but $H_{loc}$ does. A test with the bare ionic $V_{loc}$ compares spectra of different systems.

The reference state survives the separation. Since $\langle\chi|\varphi\rangle=W$,

$$H_{KB}\varphi=H_{loc}\varphi+\chi\,\frac{W}{W}=(H_{loc}+\delta V)\varphi=\varepsilon\varphi .$$

## Why the separable form can have a level below $\varepsilon$

For the local operator $H_{SL}$ the nodeless $\varphi$ is the ground state, and the proof shows where locality is used. Write any trial function as $u=\varphi g$. The eigenvalue equation gives $V_l+\hbar^2l(l+1)/2mr^2-\varepsilon=(\hbar^2/2m)\varphi''/\varphi$, so

$$(H_{SL}-\varepsilon)u=-\frac{\hbar^2}{2m}\left(u''-\varphi'' g\right)=-\frac{\hbar^2}{2m}\left(2\varphi'g'+\varphi g''\right).$$

Multiplying by $u=\varphi g$ turns the bracket into $g\,(\varphi^2g')'$. One integration by parts, whose boundary term $\varphi^2gg'$ vanishes at both ends, gives $\langle u|H_{SL}-\varepsilon|u\rangle=(\hbar^2/2m)\int\varphi^2g'^2dr\ge0$. Because $H_{KB}=H_{SL}-\delta V+|\chi\rangle\langle\chi|/W$,

$$\langle u|H_{KB}-\varepsilon|u\rangle=\frac{\hbar^2}{2m}\int_0^R\varphi^2g'^2dr-\left[\langle u|\delta V|u\rangle-\frac{\langle u|\delta V|\varphi\rangle^2}{\langle\varphi|\delta V|\varphi\rangle}\right].\tag{1}$$

The bracket is the error of the separable form, and nothing forces it to be smaller than the first term. If $\delta V\ge0$ everywhere, the Cauchy–Schwarz inequality with weight $\delta V$ gives $\langle u|\delta V|\varphi\rangle^2\le\langle u|\delta V|u\rangle W$. The bracket is then non-negative and every level of $H_{KB}$ lies at or below the level of $H_{SL}$ with the same index. If $\delta V\le0$ everywhere, the same inequality with weight $-\delta V$ makes the bracket non-positive, the right side of (1) is non-negative, and no level lies below $\varepsilon$. A ghost below $\varepsilon$ with $W<0$ therefore needs a $\delta V$ that changes sign.

$H_{KB}$ is symmetric, so an eigenstate $\psi$ with $\lambda\ne\varepsilon$ has $\int\psi\varphi\,dr=0$. Since $\varphi>0$, $\psi$ must change sign. A ghost that lies lowest has a node, and the nodeless state lies above it. Labelling levels by node count, which is valid for local potentials, fails here: a search for the zero-node solution returns $\varepsilon$ and never meets the ghost.

## Why the AE spectrum in the same sphere is the reference

Let $u(r,E)$ be the solution regular at the origin on $[0,r_c]$, let a dot mean $\partial/\partial E$, and let $L(E)=u'(r_c)/u(r_c)$. Differentiating $(H-E)u=0$ gives $(H-E)\dot u=u$. Multiply this by $u$, multiply the original equation by $\dot u$, subtract and integrate over $[0,r_c]$. Local potentials cancel pointwise. The projector contributes $\langle u|\chi\rangle\langle\chi|\dot u\rangle/W$ to both terms and cancels too, because $\chi$ lies inside $r_c$. What remains is $-(\hbar^2/2m)[u\dot u'-u'\dot u]_{r_c}=\int_0^{r_c}u^2dr$, and $u\dot u'-u'\dot u=u^2\dot L$, so

$$\frac{dL}{dE}=-\frac{2m}{\hbar^2}\,\frac{\int_0^{r_c}u^2dr}{u(r_c)^2}.\tag{2}$$

A level in the sphere occurs where $L(E)$ equals the logarithmic derivative of the solution that vanishes at $R$. That outer solution is the same for the AE, semilocal and separable problems if $R$ is the same. At $E=\varepsilon$ all three have the same $L$, and norm conservation with (2) gives them the same slope. Near $\varepsilon$ the spectra should therefore agree, apart from the core levels, which only the AE atom has. The wall makes the continuum discrete, so unbound levels can be compared as well. Comparing with free-atom levels mixes the wall shift into the difference.

Equation (2) also shows why a plot of $L(E)$ on an energy mesh can miss a ghost. It implies $d(1/L)/dE=-\dot L/L^2=(2m/\hbar^2)\int_0^{r_c}u^2dr/u'(r_c)^2$. At an energy $\mu$ where $u(r_c)=0$, with $v$ the solution normalized on $[0,r_c]$, this gives $L\approx(\hbar^2/2m)\,v'(r_c)^2/(E-\mu)$. A state confined well inside $r_c$ has a small $v'(r_c)$, so its pole is narrow and can fall between mesh points. Diagonalization has no energy mesh.

## The basis

Define $j_0(z)=\sin z/z$ and $j_{l+1}=(l/z)j_l-j_l'$, which is the same as

$$\left(z^{-l}j_l\right)'=-z^{-l}j_{l+1}.\tag{3}$$

For $f_l=zj_l$ the definition reads $f_{l+1}=(l+1)f_l/z-f_l'$. Suppose $f_l''=[l(l+1)/z^2-1]f_l$, which holds for $f_0=\sin z$. Then

$$f_{l+1}'+\frac{l+1}{z}f_{l+1}=\frac{l+1}{z}f_l'-\frac{l+1}{z^2}f_l-f_l''+\frac{(l+1)^2}{z^2}f_l-\frac{l+1}{z}f_l'=\frac{l(l+1)}{z^2}f_l-f_l''=f_l .$$

Multiplied by $z^{l+1}$, and with $l$ lowered by one, this is

$$\left(z^{l+1}j_l\right)'=z^{l+1}j_{l-1}.\tag{4}$$

Differentiating the relation once gives $f_{l+1}''=f_l'-(l+1)f_{l+1}'/z+(l+1)f_{l+1}/z^2$. Inserting $f_l'=(l+1)f_l/z-f_{l+1}$ and then $f_l=f_{l+1}'+(l+1)f_{l+1}/z$ cancels the first-derivative terms and leaves $f_{l+1}''=[(l+1)(l+2)/z^2-1]f_{l+1}$, which completes the induction. With $z=kr$, the function $F_k(r)=rj_l(kr)$ obeys $T_lF_k=(\hbar^2k^2/2m)F_k$, and it behaves as $r^{l+1}$ at the origin.

Let $z_1<z_2<\dots$ be the positive zeros of $j_l$ and $k_n=z_n/R$, so that $F_{k_n}(R)=0$. The differential equation gives $(F_kF_q'-F_k'F_q)'=F_kF_q''-F_k''F_q=(k^2-q^2)F_kF_q$, hence

$$(k^2-q^2)\int_0^RF_kF_q\,dr=F_k(R)F_q'(R)-F_k'(R)F_q(R).$$

For two different zeros the right side vanishes, which is orthogonality. For the norm put $k=k_n$ and let $q\to k_n$. Then $F_q(R)\approx(q-k_n)R^2j_l'(z_n)$, $F_k'(R)=z_nj_l'(z_n)$ and $k^2-q^2\approx-2k_n(q-k_n)$, so the integral is $z_nR^2j_l'(z_n)^2/2k_n=R^3j_l'(z_n)^2/2$. At a zero the definition gives $j_l'(z_n)=-j_{l+1}(z_n)$. The orthonormal basis is

$$b_n(r)=N_n\,r\,j_l(k_nr),\qquad N_n=\frac{\sqrt{2/R^3}}{|j_{l+1}(z_n)|},\qquad b_n'(R)=-N_nz_nj_{l+1}(z_n).\tag{5}$$

These are all the eigenfunctions of the self-adjoint operator $T_l$ in the sphere, and so they are complete.

The zeros are bracketed without a search. Between consecutive zeros of $j_{l-1}$, Rolle's theorem applied to $z^{-(l-1)}j_{l-1}$ and (3) place a zero of $j_l$. Between consecutive zeros of $z^{l+1}j_l$, the origin included, Rolle's theorem and (4) place a zero of $j_{l-1}$. The second statement forbids two zeros of $j_l$ in one interval, and it forbids a zero before the first zero of $j_{l-1}$. Each interval thus holds exactly one zero. Starting from the $N+l$ zeros $n\pi$ of $j_0$, each step in $l$ loses one interval and $N$ zeros remain.

With $\psi=\sum_{n=1}^Nc_nb_n$ the problem is $\mathsf H\mathbf c=\lambda\mathbf c$, with

$$\mathsf H_{mn}=\frac{\hbar^2k_n^2}{2m}\delta_{mn}+\langle b_m|V_{loc}|b_n\rangle+\frac{\chi_m\chi_n}{W},\qquad\chi_n=\langle b_n|\chi\rangle .\tag{6}$$

The centrifugal term is already in the diagonal and must not be added again. The cutoff $E_{cut}=\hbar^2k_N^2/2m$ is comparable to a plane-wave cutoff, because $j_l(kr)$ is the radial part of the $l$ component of a plane wave of wave number $k$.

## What a finite basis proves

Let $\lambda_j^{(N)}$ be the eigenvalues of (6). Take the space $S$ spanned by the matrix eigenvectors $0,\dots,j$. It has dimension $j+1$, and orthogonality to the exact eigenstates $0,\dots,j-1$ is $j$ homogeneous linear conditions, so a normalized $w\in S$ satisfies them. Expanded in matrix eigenvectors, $\langle w|H_{KB}|w\rangle$ is a weighted mean of $\lambda_0^{(N)},\dots,\lambda_j^{(N)}$ and is at most $\lambda_j^{(N)}$. Expanded in exact eigenstates, it is a weighted mean of $\lambda_j,\lambda_{j+1},\dots$ and is at least $\lambda_j$. The bases are nested, so the same argument holds with the $(N+1)$-dimensional problem in place of the exact one:

$$\lambda_j\le\lambda_j^{(N+1)}\le\lambda_j^{(N)}.\tag{7}$$

If any matrix eigenvalue lies below $\varepsilon$, then $\lambda_0<\varepsilon$ and a ghost exists. If none does, nothing follows until $N$ is converged. The bound assumes exact matrix elements, so the margin below $\varepsilon$ must exceed the quadrature error.

The rate of convergence follows from smoothness. Let $\Lambda=-d^2/dr^2+l(l+1)/r^2$, so that $c_n=\langle b_n|\psi\rangle=k_n^{-2}\langle\Lambda b_n|\psi\rangle$. Two integrations by parts move $\Lambda$ onto the other function $w$ and leave the terms $-[b'w-bw']$ at the ends of each smooth piece. Suppose $V_{loc}$ and $\chi$ have two continuous derivatives at $r_c$ and a jump in the third. Then $\psi$ has four continuous derivatives. Suppose also that $V_{loc}$ is even in $r$ near the origin and $\chi$ is $r^{l+1}$ times an even function, so that $\Lambda$ preserves this form and the origin contributes nothing. The first move is free because $\psi(R)=0$. The second is free because $\Lambda\psi=(2m/\hbar^2)(\lambda-V)\psi$ vanishes at $R$ and is smooth enough at $r_c$. The third acts on $w=\Lambda^2\psi$. Its derivative jumps at $r_c$ by the jump $J$ of $\psi^{(5)}$, and its wall value is $w(R)=-(2m/\hbar^2)[(\lambda-V)\psi]''=(4m/\hbar^2)V'(R)\psi'(R)$. Since $b_n\approx\sqrt{2/R}\sin(k_nr-l\pi/2)$ at large $k_nr$, the kink gives $|c_n|\approx|J\,b_n(r_c)|/k_n^6$ and the wall gives $|c_n|\approx|w(R)\,b_n'(R)|/k_n^6\propto k_n^{-5}$. In second-order perturbation theory the omitted functions lower the level by about $\sum_{n>N}(\hbar^2k_n^2/2m)c_n^2$. With $\sum_n\to(R/\pi)\int dk$ and $\sin^2$ replaced by $1/2$, the kink term is

$$\lambda^{(N)}-\lambda\approx\frac{\hbar^2}{2m}\frac{R}{\pi}\int_{k_N}^\infty k^2\,\frac{J^2}{R\,k^{12}}\,dk=\frac{\hbar^2}{2m}\,\frac{J^2}{9\pi k_N^9}.\tag{8}$$

The wall term falls as $k_N^{-7}$ and is absent for a state that does not reach the wall. The AE problem should not be solved in this basis. The nuclear attraction makes $u\propto r^{l+1}[1-Zr/((l+1)a_0)+\dots]$, with $a_0=4\pi\epsilon_0\hbar^2/me^2$, which has an odd term at the origin and structure on the scale $a_0/Z$.

## The exact count below $\varepsilon$

Assume first that $\langle\chi|n\rangle\ne0$ for all $n$. The eigenvalue equation is $(H_{loc}-\lambda)\psi=-\chi\,a/W$ with $a=\langle\chi|\psi\rangle$. Suppose $\lambda=E_n$. Projection on $|n\rangle$ gives $0=-\langle n|\chi\rangle a/W$, so $a=0$. Then $\psi\propto|n\rangle$ and $a\propto\langle\chi|n\rangle\neq0$, a contradiction. So $\lambda$ is no $E_n$, $a\ne0$, and

$$\psi=-\frac aW\sum_n\frac{|n\rangle\langle n|\chi\rangle}{E_n-\lambda}.$$

This fixes $\psi$ up to scale, so the levels are simple. Applying $\langle\chi|$ and multiplying by $W/a$ gives the secular equation

$$F(\lambda)=W+\sum_n\frac{\langle\chi|n\rangle^2}{E_n-\lambda}=0,\qquad F'(\lambda)=\sum_n\frac{\langle\chi|n\rangle^2}{(E_n-\lambda)^2}>0.\tag{9}$$

Conversely each root yields an eigenstate by the formula for $\psi$. Just above $E_n$ the term $n$ tends to $-\infty$, and just below $E_{n+1}$ the term $n+1$ tends to $+\infty$. $F$ rises monotonically in between and has exactly one root in each $(E_n,E_{n+1})$. On $(-\infty,E_0)$ it rises from $W$ to $+\infty$ and has a root only if $W<0$. Therefore

$$W>0:\ E_n<\lambda_n<E_{n+1};\qquad W<0:\ \lambda_0<E_0,\quad E_{n-1}<\lambda_n<E_n\ (n\ge1).\tag{10}$$

The overlaps have a closed form. From $\chi=(H_{SL}-H_{loc})\varphi=(\varepsilon-H_{loc})\varphi$,

$$\langle\chi|n\rangle=(\varepsilon-E_n)\langle\varphi|n\rangle.\tag{11}$$

As a check, $F(\varepsilon)=W+\sum_n(E_n-\varepsilon)\langle\varphi|n\rangle^2=W+\langle\varphi|H_{loc}|\varphi\rangle-\varepsilon=W-W=0$.

Let $M$ be the number of local levels below $\varepsilon$, none equal to it. Then $\varepsilon$ is the single root of its own interval. If $M\ge1$, the $M-1$ intervals from $E_0$ to $E_{M-1}$ lie below it with one root each, and $(-\infty,E_0)$ adds one if $W<0$. For $W>0$ one always has $M\ge1$, since $E_0\le\langle\varphi|H_{loc}|\varphi\rangle=\varepsilon-W$. For $W<0$ and $M=0$, $\varepsilon$ is itself the lowest root. The number of ghosts below $\varepsilon$ is

$$n_g=M-1\quad(W>0),\qquad n_g=M\quad(W<0).\tag{12}$$

This is the Gonze–Stumpf–Scheffler criterion: a ghost exists below $\varepsilon$ if $E_1<\varepsilon$ for $E_{KB}>0$, or if $E_0<\varepsilon$ for $E_{KB}<0$. With the opposite sign convention for $\delta V$ the two cases are easily swapped. The invariant statement refers to the sign of the coefficient of $|\hat\chi\rangle\langle\hat\chi|$ in the Hamiltonian.

For $W>0$ the meaning is that a repulsive term of rank one can raise only one direction in function space. If $V_{loc}$ binds two states below $\varepsilon$, a combination of them is orthogonal to $\chi$, does not feel the projector, and has energy at most $E_1$. For $W<0$, the trial function $\hat\chi$ has $\langle\hat\chi|\chi\rangle^2=\langle\chi|\chi\rangle$, so

$$\lambda_0\le\langle\hat\chi|H_{loc}|\hat\chi\rangle+E_{KB}.\tag{13}$$

When positive and negative parts of $\delta V$ nearly cancel in $W$, $\langle\chi|\chi\rangle$ stays finite and $E_{KB}\to-\infty$ as $W\to0^-$. The ghost is then arbitrarily deep and has nearly the shape of $\hat\chi$, which lies entirely inside $r_c$. For $W\to0^+$, where $E_{KB}\to+\infty$, nothing collapses or runs away, because (10) keeps $\lambda_n$ between $E_n$ and $E_{n+1}$.

By (11) the assumption fails in two ways. If $\langle\varphi|n\rangle=0$ with $E_n\neq\varepsilon$, which cannot happen for the nodeless $n=0$, the pole at $E_n$ drops out of $F$. Two intervals merge and one root is lost, but $|n\rangle$ is itself an eigenstate of $H_{KB}$ at $E_n$. If $\varepsilon$ is not in the merged interval, that interval still holds two levels. If it is, it is the root of that interval, and $E_n$ is a level below $\varepsilon$ exactly when it is counted in $M$. In both cases (12) holds. If $E_1=\varepsilon$, then $|1\rangle$ is an eigenstate of $H_{KB}$ at $\varepsilon$. It has a node and $\varphi$ has none, so $\varepsilon$ is doubly degenerate.

## Ghosts above $\varepsilon$

The degeneracy shows that a ghost is not created at the threshold but passes through $\varepsilon$ from above. Take $\delta V=Ag(r)$ with $g\ge0$ bounded and $A>0$. Then $\chi=Ag\varphi$, $W=A\langle\varphi|g|\varphi\rangle$ and

$$H_{KB}(A)=H_{SL}-AQ,\qquad Q=g-\frac{|g\varphi\rangle\langle g\varphi|}{\langle\varphi|g|\varphi\rangle}.$$

$Q$ is bounded, non-negative by the Cauchy–Schwarz argument after (1), and $Q\varphi=0$. Every $\lambda_n(A)$ is thus continuous and non-increasing in $A$, starts from the semilocal level as $A\to0$, and $\varepsilon$ stays fixed. The level $\lambda_1$ slides from the first excited semilocal level down to $\varepsilon$, which it reaches at the $A^*$ where $E_1=\varepsilon$. For $A$ just below $A^*$ the count (12) is zero while a spurious level lies just above the valence level.

Because the slide is continuous, no exact value of $A$ separates a badly placed excited level from a ghost. The rule adopted is to pair each AE valence level in a chosen window with the nearest $\lambda$, and to flag every unpaired $\lambda$ below the highest partner. The pairing distances must be reported too, since a large distance without a flag is also a reason to reject.

## Localization

The first measure is the inner weight $P_{in}=\int_0^{r_c}\psi^2dr$. For the reference state it equals the AE value by norm conservation, and it need not be small ($0.60$ in the example below), so a fixed threshold on $P_{in}$ alone can flag the true valence state. It is to be compared with $P_{in}$ of the AE levels nearby.

The second is the response to the wall with the pseudopotential held fixed. Let a dot now mean $\partial/\partial R$. Then $(H_{KB}-\lambda)\dot\psi=\dot\lambda\psi$, and differentiating $\psi(R;R)=0$ gives $\dot\psi(R)=-\psi'(R)$. Multiply by $\psi$ and integrate. The right side is $\dot\lambda$. On the left, moving the operator onto $\psi$ gives zero and leaves the boundary term $-(\hbar^2/2m)[\psi\dot\psi'-\psi'\dot\psi]_0^R=(\hbar^2/2m)\psi'(R)\dot\psi(R)$. Hence

$$\frac{d\lambda}{dR}=-\frac{\hbar^2}{2m}\psi'(R)^2,\qquad\psi'(R)=-\sum_nc_nN_nz_nj_{l+1}(z_n).\tag{14}$$

For a free particle, (5) gives $b_n'(R)^2=2z_n^2/R^3$, so (14) gives $-\hbar^2z_n^2/mR^3$, which is the derivative of $\hbar^2z_n^2/2mR^2$. A state that decays as $e^{-\kappa r}$ has a slope of order $e^{-2\kappa(R-r_c)}$. This test separates compact states from box states. It cannot separate a ghost from a well-bound genuine level. For very compact states the sum in (14) is pure truncation noise, and a direct comparison of two radii is safer.

This part has established an exact count of ghosts below the reference energy, an operational pairing rule for those above it, and localization measures that support an identification without proving it. What remains is to turn these into an algorithm, try it on a worked example, and examine where it can fail.
